# Gel point of trifunctional silanes during monolayer formation

For loop-free condensation of silanetriols whose groups independently form a siloxane link to another silane with probability $p$, the weight-average cluster size is

$$X_w=\frac{1+p}{1-2p},\qquad 0\le p<\tfrac12 .$$

It diverges at the gel point $p=1/2$. Groups bonded to the substrate do not count in $p$. The comments below supply the definitions, the premises and each step.

### 1. What $p$ counts

A silanetriol $\mathrm{RSi(OH)_3}$ carries three reactive groups and an organic tail R, which is taken to be inert. At a given moment of monolayer formation each group is in one of three states.

- **Linked**, fraction $p$: it has condensed with a group of another silane, giving a Si–O–Si bridge and one water molecule.
- **Anchored**, fraction $s$: it has condensed with a hydroxyl group of the substrate.
- **Free**, fraction $u$: it is still Si–OH.

For $N$ silanes all three fractions have the same denominator $3N$, so that

$$p+s+u=1. \tag{1}$$

A link uses two silane groups and an anchor uses one. There are therefore $3p/2$ links and $3s$ anchors per silane. On silicon oxide both are Si–O–Si bridges. The number of bridges formed per silane is then $3p/2+3s$, and the number of its silanol groups consumed is $3(p+s)$. Neither number by itself fixes $p$.

A **cluster** is a maximal set of silanes connected by links, and its **size** $n$ is the number of silanes in it. A silane without links is a cluster of size 1. Paths through the substrate are not counted as connections.

### 2. The premises

**P1. Identical units.** Each silane has three equivalent groups, and each link joins two groups on different silanes.

**P2. Independence.** The three groups of a silane picked at random take their states independently, with probabilities $p$, $s$ and $u$. On a silane reached through a link, the other two groups take their states independently with the same probabilities, whatever has been met on the way.

**P3. No loops.** Each link followed outward from a silane leads to a silane not met before. This excludes rings, and with them double links between one pair of silanes.

**P4. Large population.** The limit $N\to\infty$ is taken first, so that fractions of the population equal probabilities.

No rate law enters. The premises describe the layer at one moment, and time acts through the values of $p$ and $s$. Wherever a formula divides by $p$ or $1-p$, the range $0<p<1$ is meant.

### 3. Why the weight average is a mean over silanes

Let $c_n$ be the number of clusters of size $n$ divided by $N$. The fraction of all silanes that sit in such clusters is

$$w_n=n\,c_n .$$

This is also the probability that a silane picked at random belongs to a cluster of size $n$. When all clusters are finite, $\sum_n w_n=1$, and the number average and weight average are defined as

$$X_n=\frac{\sum_n n c_n}{\sum_n c_n}=\frac{1}{\sum_n c_n},\qquad X_w=\frac{\sum_n n^2c_n}{\sum_n n c_n}=\sum_n n\,w_n . \tag{2}$$

The subscripts of $X_n$ and $X_w$ are labels for "number" and "weight". The first is the mean size found by picking a cluster at random. The second is the mean size found by picking a silane at random and counting its cluster.

The second reading allows $X_w$ to be calculated without knowing the $w_n$. It also extends the definition: if the chosen silane has a nonzero probability of lying in an infinite cluster, then $X_w=\infty$.

### 4. Three groups at the start, two thereafter

Pick a silane at random and call it the root. By P3 each other member of its cluster is joined to the root by a single path. The cluster thus splits into shells, with $Z_g$ silanes at a distance of $g$ links and $Z_0=1$. No silane is counted twice, so

$$n=\sum_{g=0}^{\infty}Z_g .$$

The root has three groups, each linked with probability $p$. With angle brackets for the mean, $\langle Z_1\rangle=3p$.

A silane in a shell $g\ge1$ has spent one group on the link that leads back toward the root. Two groups remain, and by P2 they lead on average to $2p$ further silanes. By P3 these are all new. For given $Z_g$ the mean of $Z_{g+1}$ is therefore $2pZ_g$, and averaging over $Z_g$ gives

$$\langle Z_{g+1}\rangle=2p\,\langle Z_g\rangle,\qquad\text{hence}\qquad \langle Z_g\rangle=3p\,(2p)^{g-1}\quad(g\ge1). \tag{3}$$

All terms are non-negative, so the monotone convergence theorem allows the mean and the sum over shells to be interchanged, whether the sum is finite or not:

$$X_w=1+3p\sum_{g=1}^{\infty}(2p)^{g-1}. \tag{4}$$

The geometric series converges for $2p<1$, and then

$$\boxed{X_w=1+\frac{3p}{1-2p}=\frac{1+p}{1-2p}} \tag{5}$$

For $2p\ge1$ its terms do not tend to zero and it diverges. The threshold is

$$p_c=\tfrac12 . \tag{6}$$

The 2 in the denominator of (5) is the number of onward groups. The numerator is $(1-2p)+3p$, the root and its three branches brought to a common denominator. At the threshold each silane reached through a link has on average one onward link, while a silane picked at random has $3p_c=3/2$ linked groups.

### 5. Why the negative values of the formula are no solution

Define the **branch** behind a group as the set of silanes reached by leaving through that group. It is empty if the group is free or anchored. With probability $p$ it consists of one neighbour and the branches behind that neighbour's two other groups. By P2 these have the same statistics as the original branch, so the mean branch size $b$ obeys

$$b=p\,(1+2b),\qquad X_w=1+3b .$$

Solving for $b$ gives $b=p/(1-2p)$ and reproduces (5). That step subtracts $2pb$ from both sides, which requires $b$ to be finite. For $p\ge1/2$ the right side, $p+2pb$, exceeds $b$ for every finite $b\ge0$. The remaining solution is $b=\infty$, in agreement with (4). The negative values that (5) takes above $p=1/2$ come from an inadmissible subtraction and are not cluster sizes.

### 6. An infinite mean is not yet an infinite cluster

A distribution of finite sizes can have an infinite mean. To call $p_c$ a gel point, one has to show separately that an infinite cluster, the **gel**, appears there.

Let $Q_g$ be the probability that the branch behind a given group reaches no farther than $g$ links from the silane carrying that group. Then $Q_0=1-p$. A branch reaches no farther than $g+1$ links if it is empty, or if both branches of the neighbour reach no farther than $g$ links. By independence,

$$Q_{g+1}=1-p+p\,Q_g^2 .$$

The $Q_g$ do not decrease and are bounded by 1, so they have a limit $Q$. Each shell is finite, which makes $Q$ the probability that the branch is finite. It satisfies

$$Q=1-p+pQ^2,\qquad\text{or}\qquad (Q-1)\,\bigl[pQ-(1-p)\bigr]=0. \tag{7}$$

The roots are $1$ and $(1-p)/p$, and the recursion selects between them. Let $Q^*$ be either root. Equation (7) gives $Q^*\ge1-p=Q_0$. If $Q_g\le Q^*$, then $Q_{g+1}\le1-p+pQ^{*2}=Q^*$. By induction the limit cannot exceed either root, so it is the smaller one:

$$Q=1\quad\text{for }p\le\tfrac12,\qquad Q=\frac{1-p}{p}\quad\text{for }p>\tfrac12 .$$

The cluster of the root is finite when all three of its branches are finite. The fraction of silanes in the gel is thus $G=1-Q^3$, that is,

$$G=0\quad\text{for }p\le\tfrac12,\qquad G=1-\left(\frac{1-p}{p}\right)^3\quad\text{for }p>\tfrac12 . \tag{8}$$

With $p=1/2+\varepsilon$ and $\varepsilon>0$, one has $Q=(1-2\varepsilon)/(1+2\varepsilon)=1-4\varepsilon+O(\varepsilon^2)$, so $G=12\varepsilon+O(\varepsilon^2)$. The gel fraction rises continuously from zero at the value of $p$ where $X_w$ diverges. At $p=1/2$ itself the cluster of the root is finite with probability 1, although its mean size is infinite.

### 7. The number average stays finite

A loop-free cluster of $n$ silanes has $n-1$ links, because it can be built from one silane by adding one silane and one link at a time. For $p\le1/2$ all silanes lie in finite clusters, by (8). Counting the links per silane cluster by cluster then gives

$$\frac{3p}{2}=\sum_n(n-1)\,c_n=1-\sum_n c_n .$$

Inserting this in (2),

$$X_n=\frac{1}{1-3p/2}=\frac{2}{2-3p},\qquad p\le\tfrac12 . \tag{9}$$

At the gel point $X_n=4$. The divergence is a property of the second moment of $c_n$, and the ratio $X_w/X_n$ grows without bound as $p$ approaches $1/2$ from below.

### 8. The distribution behind the averages

Let $B(z)$ be the generating function of the branch size: the coefficient of $z^j$ is the probability that a branch holds $j$ silanes. Let $W(z)=\sum_n w_nz^n$. Generating functions of independent contributions multiply, and each silane contributes a factor $z$. The description of a branch in comment 5 therefore gives

$$B=1-p+p\,z\,B^2,\qquad W=z\,B^3 . \tag{10}$$

The root of this quadratic that is regular at $z=0$ is

$$B(z)=\frac{2(1-p)}{1+\sqrt{1-4p(1-p)z}} .$$

Since $1-4p(1-p)=(1-2p)^2$, its value at $z=1$ is $2(1-p)/(1+|1-2p|)$, which equals $Q$ on both sides of the threshold.

To extract the coefficients, put $H=zB^2$. Then $B=1-p+pH$, and (10) becomes

$$H=z\,(1-p+pH)^2,\qquad W=z\,(1-p+pH)^3 .$$

The Lagrange inversion theorem applies to $H=z\,\varphi(H)$ when $\varphi$ is analytic at 0 and $\varphi(0)\ne0$. With $[z^j]$ denoting the coefficient of $z^j$, it states for $\Psi$ analytic at 0 and $j\ge1$ that

$$[z^j]\,\Psi(H)=\frac1j\,[h^{j-1}]\,\Psi'(h)\,\varphi(h)^j .$$

Take $\varphi=(1-p+ph)^2$, $\Psi=(1-p+ph)^3$ and $j=n-1$. Then $\Psi'\varphi^{\,n-1}=3p\,(1-p+ph)^{2n}$, and the binomial theorem gives, for $n\ge2$,

$$w_n=\frac{3p}{n-1}\binom{2n}{n-2}p^{\,n-2}(1-p)^{n+2}.$$

Writing out the binomial coefficient,

$$w_n=\frac{3\,(2n)!}{(n-1)!\,(n+2)!}\;p^{\,n-1}(1-p)^{n+2}. \tag{11}$$

For $n=1$ this yields $(1-p)^3$, the probability of three unlinked groups, so (11) holds for all $n\ge1$. The next members are $w_2=3p(1-p)^4$, $w_3=9p^2(1-p)^5$ and $w_4=28p^3(1-p)^6$.

The exponents count the parts of the cluster. It has $n-1$ links, and $3n-2(n-1)=n+2$ groups that are not linked. Each link carries one factor $p$ rather than two: once a group is known to be linked, its partner is linked with certainty.

### 9. What happens to the distribution at the threshold

The factorials in (11) can be rearranged as

$$\frac{(2n)!}{(n-1)!\,(n+2)!}=\frac{n}{(n+1)(n+2)}\binom{2n}{n}.$$

Stirling's formula gives $\binom{2n}{n}\sim4^n/\sqrt{\pi n}$, so that for $n\to\infty$

$$w_n\sim\frac{3(1-p)^2}{\sqrt\pi\,p}\;n^{-3/2}\,\bigl[4p(1-p)\bigr]^n . \tag{12}$$

For $p\ne1/2$ the bracket is $1-(1-2p)^2<1$, and the distribution falls off exponentially. At $p=1/2$ the bracket equals 1 and the power $n^{-3/2}$ remains. The series $\sum n^{-3/2}$ converges and the series $\sum n^{-1/2}$ diverges. This is how the $w_n$ can sum to 1 at the gel point while $\sum n\,w_n$ is infinite.

The derivation of (11) did not use $p\le1/2$, so it also describes the finite clusters above the threshold. Exchanging $p$ and $1-p$ in it shows that

$$w_n(p)=\left(\frac{1-p}{p}\right)^3w_n(1-p).$$

For $p>1/2$ the $w_n(1-p)$ sum to 1. The $w_n(p)$ then sum to $Q^3$, as (8) requires. The finite clusters, taken by themselves, have the distribution belonging to $1-p$, and by (5) their weight average is $(2-p)/(2p-1)$. It diverges as the threshold is approached from above.

### 10. Weighting by size and weighting by mass

Equation (5) weights a cluster by its number of silanes. Its mass is not proportional to that number, because each link has released water. Let $M_0$ be the mass of the silanetriol and $\mu$ that of water, and by convention assign each unlinked group, free or anchored, the mass of OH. A cluster then has the mass

$$M(n)=nM_0-(n-1)\mu=an+\mu,\qquad a=M_0-\mu .$$

For $p<1/2$ the sums in (2) are $\sum c_n=1/X_n$, $\sum nc_n=1$ and $\sum n^2c_n=X_w$. Expanding the square of $M(n)$ gives the weight-average mass

$$M_w=\frac{\sum_n c_nM(n)^2}{\sum_n c_nM(n)}=\frac{a^2X_w+2a\mu+\mu^2/X_n}{a+\mu/X_n}. \tag{13}$$

By (9), $X_n$ stays finite, so $M_w$ diverges at the same $p$ as $X_w$. For $\mu\to0$ it reduces to $M_0X_w$.

### 11. Why anchors stay out of $p$

An anchored group ends a branch just as a free group does. The two states enter (3), (7) and (10) through their sum $s+u=1-p$. At fixed $p$, the cluster sizes and the threshold are therefore independent of $s$.

Counting the substrate as a connection would define a different quantity. All silanes with at least one anchor, a fraction $1-(1-s)^3$, would then belong to one cluster. That cluster would be infinite for any $s>0$, even at $p=0$, where no silane is linked to another.

Anchoring acts on gelation by using up groups. Let $p'=p/(1-s)$ be the linked fraction among the groups that are not anchored. In this variable the threshold is

$$p'_c=\frac{1}{2(1-s)} . \tag{14}$$

Since $p'\le1$, a gel requires $s<1/2$.

Links in turn attach silanes that have no anchor of their own. Let $A$ be the probability that a group is not anchored and that its branch is finite and contains no anchor. Either the group is free, or it is linked to a neighbour whose two other groups have the same property. Hence $A=u+pA^2$. The induction of comment 6, started from $u$ instead of $1-p$, again selects the smaller root. For $p\le1/2$ all clusters are finite, and the fraction of silanes in clusters with at least one anchor is

$$f=1-A^3,\qquad A=\frac{2u}{1+\sqrt{1-4pu}} . \tag{15}$$

### 12. Where independence is needed

The value of $p$ fixes the mean number of links on a silane, but the threshold also depends on how the links are shared out. Let $P_k$ be the fraction of silanes with $k$ links, so that $\langle k\rangle=3p$. Replace P2 by the weaker premise that linked groups are paired at random, and keep the other premises.

A silane with $k$ links offers $k$ ways of being reached. One reached through a link therefore has $k$ links with probability $kP_k/\langle k\rangle$, and $k-1$ of these lead onward. The mean number of onward links is

$$\kappa=\frac{\langle k(k-1)\rangle}{\langle k\rangle}.$$

The shell count of comment 4 now gives $\langle Z_g\rangle=\langle k\rangle\,\kappa^{\,g-1}$, and so

$$X_w=1+\frac{\langle k\rangle}{1-\kappa},\qquad\kappa<1 . \tag{16}$$

Under P2 the number $k$ is binomial with three trials. Then $\langle k(k-1)\rangle=6p^2$ and $\kappa=2p$, which returns (5).

Suppose instead that every silane has one anchor and that its other two groups link independently with probability $q=3p/2$. Then $\langle k\rangle=2q$, $\langle k(k-1)\rangle=2q^2$ and $\kappa=q$. The clusters are unbranched chains, with

$$X_w=\frac{1+q}{1-q}=\frac{2+3p}{2-3p}.$$

At $p=1/2$ this equals 7, and it remains finite until all the unanchored groups are linked, at $p=2/3$. A layer with the same $s=1/3$ that obeys P2 has its gel point at $p=1/2$. Leaving the anchors out of $p$ thus does not suffice for (5): for (16) to reduce to it, the links must also be shared out so that $\kappa=2p$, as they are under P2.

### 13. The premises assign no positions

Suppose that the silicon atoms of the silanes lie in a plane, at least $d$ apart, and that linked ones are at most $\ell$ apart. Discs of diameter $d$ centred on them do not overlap. The discs of all silanes within $g$ links of the root fit into a circle of radius $g\ell+d/2$. Comparing areas,

$$Z_0+Z_1+\dots+Z_g\le\left(1+\frac{2g\ell}{d}\right)^2 .$$

Under P1–P4, $Z_g$ takes the value $3\cdot2^{g-1}$ with nonzero probability for any $p>0$, and this exceeds the bound at large $g$. For $p>1/2$ even the mean (3) exceeds it at large $g$. The premises therefore do not include this packing constraint. The value $p_c=1/2$ is the threshold of the connectivity model P1–P4.

### 14. Illustration: a perfluoroalkylsilanetriol on native silicon oxide

Take $\mathrm{CF_3(CF_2)_5(CH_2)_2Si(OH)_3}$ on native silicon oxide, modelled as a layer that obeys P1–P4, with $p$ = 0.1. The given masses are $M_0$ = 426.2 amu and $\mu$ = 18.02 amu. For the anchored fraction assume $s$ = 0.25, which leaves $u$ = 0.65 by (1). All results below are those of this model, and the cluster sizes do not depend on the assumed $s$.

Each shell after the first is on average $2p$ = 0.20 times as populous as the one before. The layer is below the gel point, and $G=0$. Equations (5) and (9) give

$X_w$ = 1.375 and $X_n$ = 1.176,

with the ratio $X_w/X_n$ = 1.169. Equation (11) gives the distribution in the table, whose last row follows by subtraction from the column totals $1$, $1$ and $X_w$.

| Size $n$ | Fraction of silanes $w_n$ | Fraction of clusters $X_nw_n/n$ | Contribution $nw_n$ to $X_w$ |
|---|---|---|---|
| 1 | 0.7290 | 0.8576 | 0.7290 |
| 2 | 0.1968 | 0.1158 | 0.3937 |
| 3 | 0.0531 | 0.0208 | 0.1594 |
| 4 | 0.0149 | 0.0044 | 0.0595 |
| 5 and above | 0.0061 | 0.0014 | 0.0334 |

The weight-average mass (13) is 576 amu. It is smaller than the product $M_0X_w$ = 586 amu, which omits the released water.

With the assumed $s$, a fraction 0.578 of the silanes has an anchor of its own. By (15), a fraction 0.659 belongs to an anchored cluster. The difference, 0.081, is attached to the oxide through neighbours. Among the unanchored groups the linked fraction is $p'$ = 0.133, while gelation would require $p'_c$ = 0.667 by (14).

Inserting the whole consumed fraction $p+s$ = 0.35 into (5) would give 4.5, an overestimate caused by treating anchors as links. With the anchors left out, a silane picked at random belongs to a cluster of 1.375 silanes on average, and $p$ would have to rise by a factor of 5.0 to reach the gel point.